\section*{Counting Fe-related centres from the spread of pixel dark currents}

\textbf{Student.} A few strong centres and many weak ones can add the same mean dark current. How can dark current tell me how many Fe-related centres there are in a CMOS image sensor?

\textbf{Lecturer.} Through the mean and the variance over the pixels together. I count currents in electrons per second; multiplication by the elementary charge turns them into amperes. These are the premises.

\begin{enumerate}
\item Every pixel has the same collecting volume $V$. Each centre inside it adds the same current $g>0$, independently of the other centres. A centre outside it adds nothing.
\item The number $K$ of centres in a pixel is Poisson distributed with mean $\lambda=NV>0$, where $N$ is the same density for the whole array. The numbers in different pixels are independent.
\item The total dark current of a pixel is $r=b+I$, where $I=gK$ comes from the centres and the background $b$ is independent of $K$.
\end{enumerate}

The symbols $\mathrm{E}$ and $\mathrm{Var}$ denote the expectation and the variance over the ensemble of pixels.

\textbf{Student.} Then start with $I$ alone. Why should its variance carry new information?

\textbf{Lecturer.} Take the Poisson probabilities and compute two moments. In the first sum the term $k=0$ vanishes, and in the second the terms $k=0$ and $k=1$ vanish:
\begin{align}
P(K=k)&=\frac{\lambda^k e^{-\lambda}}{k!},\\
\mathrm{E}[K]&=\lambda e^{-\lambda}\sum_{k=1}^{\infty}\frac{\lambda^{k-1}}{(k-1)!}=\lambda,\\
\mathrm{E}[K(K-1)]&=\lambda^2e^{-\lambda}\sum_{k=2}^{\infty}\frac{\lambda^{k-2}}{(k-2)!}=\lambda^2 .
\end{align}
Both remaining sums equal $e^{\lambda}$. Since $K^2=K(K-1)+K$,
\begin{equation}
\mathrm{Var}(K)=\lambda^2+\lambda-\lambda^2=\lambda .
\end{equation}
The factor $g$ enters the mean once and the variance twice:
\begin{equation}
\mathrm{E}[I]=gNV,\qquad \mathrm{Var}(I)=g^2NV .
\label{eq:moments}
\end{equation}

\textbf{Student.} So if I halve $g$ and double $N$, the mean stays put?

\textbf{Lecturer.} Yes, and the variance is halved, because $(g/2)^2(2N)V=g^2NV/2$. That separates your two cases. Dividing the variance by the mean removes $N$, and dividing the squared mean by the variance removes $g$:
\begin{equation}
g=\frac{\mathrm{Var}(I)}{\mathrm{E}[I]},\qquad
N=\frac{\mathrm{E}[I]^2}{V\,\mathrm{Var}(I)} .
\label{eq:result}
\end{equation}

\textbf{Student.} I don't measure $I$. I read a frame, and its variance contains readout noise. Do I just subtract that?

\textbf{Lecturer.} Readout noise is one part of the temporal noise. The number of electrons generated during an exposure also fluctuates at fixed $r$. Take two dark exposures of the same length $t$ at the same temperature. Subtract the offset and convert the signals to electrons. For a linear pixel below saturation,
\begin{equation}
S_j=rt+\varepsilon_j,\qquad j=1,2,
\end{equation}
where $\varepsilon_j$ contains both kinds of temporal noise. The premises for it are
\begin{equation}
\mathrm{E}[\varepsilon_j\,|\,r]=0,\qquad
\mathrm{E}[\varepsilon_1\varepsilon_2\,|\,r]=0,\qquad
\mathrm{E}[\varepsilon_1^2]=\mathrm{E}[\varepsilon_2^2]=\nu .
\end{equation}

\textbf{Student.} But a pixel with a larger dark current may have larger fluctuations. Doesn't that correlate the noise with $r$?

\textbf{Lecturer.} Its size may depend on $r$, but its conditional mean is zero. Hence
\begin{equation}
\mathrm{E}[r\varepsilon_j]=\mathrm{E}\bigl[r\,\mathrm{E}[\varepsilon_j\,|\,r]\bigr]=0,
\end{equation}
and the cross term in the variance vanishes. With $A$ for the variance of one frame over the pixels,
\begin{equation}
\mathrm{E}[S_j]=t\,\mathrm{E}[r],\qquad
A=\mathrm{Var}(S_j)=t^2\,\mathrm{Var}(r)+\nu .
\end{equation}
In the difference of the frames $rt$ cancels. The difference has zero mean, so its variance is
\begin{equation}
D=\mathrm{E}[(\varepsilon_1-\varepsilon_2)^2]=\nu-0+\nu=2\nu .
\end{equation}
Eliminating $\nu$ gives
\begin{equation}
\mathrm{Var}(r)=\frac{A-D/2}{t^2}.
\label{eq:frames}
\end{equation}

\textbf{Student.} I could instead call the generation noise Poisson and subtract the mean signal.

\textbf{Lecturer.} That requires a further premise about the generation process. The difference frame uses the stated moments of $\varepsilon_j$ and no particular noise distribution.

\textbf{Student.} And the background?

\textbf{Lecturer.} Use a reference sensor of the same layout, at the same temperature, without the Fe-related centres. The premise is that its dark current has the same distribution over the pixels as $b$. Its own pair of frames gives $\mathrm{E}[b]$ and, through \eqref{eq:frames}, $\mathrm{Var}(b)$. Means add, and independence of $b$ and $K$ makes the variances add, so
\begin{align}
\mathrm{E}[I]&=\frac{\mathrm{E}[S_j]}{t}-\mathrm{E}[b],\label{eq:mean}\\
\mathrm{Var}(I)&=\frac{A-D/2}{t^2}-\mathrm{Var}(b).\label{eq:var}
\end{align}
These are the two quantities to insert in \eqref{eq:result}.

\textbf{Student.} I still object to the identical centres. Suppose the current varies from centre to centre.

\textbf{Lecturer.} Then replace that premise. Let the currents $g_i$ be independent of one another and of $K$, with mean $\bar g$ and variance $s^2$. At fixed $K$, the square of the sum $I=\sum_i g_i$ has $K$ diagonal terms and $K(K-1)$ terms from pairs of different centres:
\begin{equation}
\mathrm{E}[I^2\,|\,K]=K(\bar g^2+s^2)+K(K-1)\bar g^2 .
\end{equation}
Averaging over $K$ with the two Poisson moments, and subtracting $\mathrm{E}[I]^2=\lambda^2\bar g^2$, gives
\begin{equation}
\mathrm{Var}(I)=\lambda(\bar g^2+s^2).
\end{equation}
The density formula in \eqref{eq:result} then returns
\begin{equation}
N_{\mathrm{est}}=\frac{\lambda^2\bar g^2}{V\lambda(\bar g^2+s^2)}
=\frac{N}{1+s^2/\bar g^2}\le N .
\end{equation}
A spread of $g$ therefore makes the formula undercount the centres. For $s=0$ it returns $N$.

\textbf{Student.} Does $N$ at least count all the iron?

\textbf{Lecturer.} It counts the centres that add current. If each of them contains one Fe atom, which is a separate premise, $N$ is also the density of Fe atoms in these centres. Iron that adds no current leaves $I$ unchanged and isn't counted. The moments contain no chemical label, so the assignment to iron is a premise too.

\textbf{Student.} Then give me numbers, with identical centres again.

\textbf{Lecturer.} Take a model CMOS image sensor with made-up readings, treated as ensemble values. Its collecting volume is assumed to be a block of 3 by 3 by 2 $\mu$m, so $V$ is 18 $\mu$m$^3$. The exposure lasts 0.1 s. The mean signal is 11.2 electrons, the frame variance $A$ is 112 electrons squared, and the variance $D$ of the difference frame is 40 electrons squared. The reference sensor gives a mean background of 20 electrons per second with a standard deviation over the pixels of 5 electrons per second.

Equation \eqref{eq:mean} gives a mean current from the centres of 92 electrons per second. Equation \eqref{eq:var} gives a variance of 9175 (electrons per second)$^2$. From \eqref{eq:result}, one centre adds 99.7 electrons per second, and the density of centres is
\begin{center}
$N$ = 5.13 × 10¹⁰ cm$^{-3}$.
\end{center}
The mean number per pixel is 0.923.

\textbf{Student.} What if I had removed the readout noise and forgotten the generation noise?

\textbf{Lecturer.} Let the readout noise of the model sensor be 3 electrons root mean square. Subtracting its square from $A$ in place of $D/2$ leaves too large a variance. The density then comes out as 4.58 × 10¹⁰ cm$^{-3}$, which is too low, because $N$ varies inversely with $\mathrm{Var}(I)$.

\textbf{Student.} And what would the Poisson premise predict that I haven't already put in?

\textbf{Lecturer.} The fraction of pixels without a centre, $P(K=0)=e^{-\lambda}$. For these readings it is 39.8 percent. The two moments fix $g$ and $N$, so this fraction has no free parameter left and can be compared with the distribution of pixel currents.